# Where does the plasmon-pole formula for the occupied bandwidth come from, and does the band widen or narrow?

## Question

I am working with the homogeneous electron gas at zero temperature, in Hartree atomic units. First-order exchange widens the occupied band from $\varepsilon_F$ to $\varepsilon_F+k_F/\pi$. The plasmon-pole model adds to the exchange self-energy $\Sigma_x$ a correlation part

$$\Sigma_c(k,\omega)=\int\!\frac{d^3q}{(2\pi)^3}\,v(q)\,\frac{\omega_p^2}{2\omega_q}\left[\frac{n_{\mathbf k+\mathbf q}}{\omega-\varepsilon_{\mathbf k+\mathbf q}+\omega_q}+\frac{1-n_{\mathbf k+\mathbf q}}{\omega-\varepsilon_{\mathbf k+\mathbf q}-\omega_q}\right],\tag{1}$$

with

$$\omega_q^2=\omega_p^2+\frac{v_F^2q^2}{3}+\left(\frac{q^2}{2}\right)^2.\tag{2}$$

With $\Sigma=\Sigma_x+\Sigma_c$, the occupied bandwidth is then

$$W=\varepsilon_F+Z_0\left[\Sigma(k_F,\varepsilon_F)-\Sigma(0,0)\right],\qquad Z_k^{-1}=1-\left.\frac{\partial\Sigma(k,\omega)}{\partial\omega}\right|_{\omega=\varepsilon_k}.\tag{3}$$

Why does $\omega_q$ enter the two denominators with opposite signs? Why does $Z_0$, which belongs to the bottom of the band, also multiply the self-energy at the Fermi surface? Can one get these formulas without Green functions, and what has to be assumed either way? I would also like to know what comes out at $r_s$ = 4.86, which I take as my model of potassium.

## Answer

Equations (1)–(3) follow from a frequency integral over a Green function and a screened interaction. They also follow from a symmetric eigenvalue problem for an electron coupled to the oscillations of a charged fluid. At your density they give $W$ = 1.98 eV against $\varepsilon_F$ = 2.12 eV, so correlation cancels the exchange widening and leaves a narrowing.

### Conventions

The gas is three-dimensional and unpolarised. A rigid uniform background cancels the $q=0$ part of the Coulomb interaction. With $\hbar=m=e^2=1$ (Gaussian $e^2$),

$$n=\frac{3}{4\pi r_s^3}=\frac{k_F^3}{3\pi^2},\quad \varepsilon_k=\frac{k^2}{2},\quad v_F=k_F,\quad v(q)=\frac{4\pi}{q^2},\quad \omega_p^2=4\pi n=nq^2v(q).$$

The occupation $n_{\mathbf k}$ is 1 for $k<k_F$ and 0 otherwise. In a volume $\mathcal V$, the symbol $\int_{\mathbf q}$ stands for $\mathcal V^{-1}\sum_{\mathbf q\ne0}\to\int d^3q/(2\pi)^3$.

The quasiparticle energy $E(k)$ of an occupied state is the ground-state energy of $N$ electrons minus the energy of the $(N-1)$-electron state with a hole at $\mathbf k$. The bandwidth is $W=E(k_F)-E(0)$. I take $\omega_p>\varepsilon_F$, which means $r_s$ > 1.13.

### Route 1: Green functions and a contour integral

**The screened interaction.** In the random-phase approximation the screened interaction is

$$U(q,\omega)=\frac{v(q)}{1-v(q)\chi_0(q,\omega)},$$

where $\chi_0$ is the density response of the free gas. Replace its particle–hole continuum by one pair of poles at $\pm s_q$:

$$\chi_0(q,\omega)=\frac{nq^2}{\omega^2-s_q^2}.$$

The numerator is fixed by the $f$-sum rule, which requires $\chi_0\to nq^2/\omega^2$ at large $\omega$. The pole position is tied to the static response by $s_q^2=-nq^2/\chi_0(q,0)$. The static Lindhard function is

$$\chi_0(q,0)=-\frac{k_F}{\pi^2}\left[\frac12+\frac{1-y^2}{4y}\ln\left|\frac{1+y}{1-y}\right|\right],\qquad y=\frac{q}{2k_F}.$$

The bracket tends to 1 for $y\to0$ and to $1/(3y^2)$ for $y\to\infty$. Hence $s_q^2\to v_F^2q^2/3$ at small $q$ and $s_q^2\to q^4/4$ at large $q$. Take the sum of these two forms as $s_q^2$ at every $q$, which preserves both limits. Since $nq^2v=\omega_p^2$,

$$U(q,\omega)=v(q)\left[1+\frac{\omega_p^2}{\omega^2-\omega_q^2}\right],\qquad \omega_q^2=\omega_p^2+s_q^2.$$

This is the dispersion (2). Time ordering puts the positive-frequency pole below the real axis and the negative-frequency pole above it. With $\eta\to0^+$,

$$U(q,\nu)-v(q)=v(q)\frac{\omega_p^2}{2\omega_q}\left[\frac{1}{\nu-\omega_q+i\eta}-\frac{1}{\nu+\omega_q-i\eta}\right].\tag{4}$$

**The frequency integral.** Keep the term of first order in $U$, which is the $GW$ approximation:

$$\Sigma(k,\omega)=i\int_{\mathbf q}\int\frac{d\nu}{2\pi}\,e^{i\nu0^+}\,G_0(\mathbf k+\mathbf q,\omega+\nu)\,U(q,\nu),$$

$$G_0(\mathbf p,\omega)=\frac{n_{\mathbf p}}{\omega-\varepsilon_p-i\eta}+\frac{1-n_{\mathbf p}}{\omega-\varepsilon_p+i\eta}.$$

For the bare part $v(q)$ of $U$, the exponential closes the contour in the upper half plane. That half plane contains the pole of $G_0$ when the state is occupied, so the integral with its prefactor $i/2\pi$ gives $-n_{\mathbf k+\mathbf q}$ and

$$\Sigma_x(k)=-\int_{\mathbf q}v(q)\,n_{\mathbf k+\mathbf q}.\tag{5}$$

For the part (4) the integrand falls as $\nu^{-3}$, so the contour may be closed on either side. Write $\mathbf p=\mathbf k+\mathbf q$ and choose the side that avoids the pole of $G_0$.

- If $\mathbf p$ is occupied, that pole lies above the axis. Closing below encircles $\nu=\omega_q$ clockwise, where the bracket in (4) has residue $+1$. The result is $(i/2\pi)(-2\pi i)/(\omega+\omega_q-\varepsilon_p)=1/(\omega-\varepsilon_p+\omega_q)$.
- If $\mathbf p$ is empty, that pole lies below the axis. Closing above encircles $\nu=-\omega_q$ anticlockwise, with residue $-1$. The result is $(i/2\pi)(2\pi i)(-1)/(\omega-\omega_q-\varepsilon_p)=1/(\omega-\varepsilon_p-\omega_q)$.

Multiplying by $v\,\omega_p^2/2\omega_q$ and integrating over $\mathbf q$ gives (1). The opposite signs arise because occupied and empty states pick up opposite poles of $U$.

The first denominator vanishes at $\omega=\varepsilon_p-\omega_q<\varepsilon_F-\omega_p$, and the second at $\omega=\varepsilon_p+\omega_q>\varepsilon_F+\omega_p$. Thus $\Sigma$ is real and smooth in the window $|\omega-\varepsilon_F|<\omega_p$, and $\eta$ can be dropped there. Because $\omega_p>\varepsilon_F$, the window contains the whole range $0\le\omega\le\varepsilon_F$. In it $\partial\Sigma/\partial\omega<0$, so $0<Z_k<1$.

**Alignment.** The Dyson equation moves the Fermi level, whereas $G_0$ changes from occupied to empty at $\varepsilon_F$. To give both the same Fermi level, shift every level in $G_0$ by a constant $\Delta$. This leaves $\chi_0$ unchanged, since it depends on energy differences, and turns $\Sigma(k,E)$ into $\Sigma(k,E-\Delta)$. The Dyson equation becomes

$$E(k)=\varepsilon_k+\Sigma\big(k,E(k)-\Delta\big).$$

For a normal isotropic Fermi liquid, Luttinger's theorem keeps the Fermi surface at $k_F$. The two Fermi levels therefore agree if $E(k_F)=\varepsilon_F+\Delta$, which gives $\Delta=\Sigma(k_F,\varepsilon_F)$. In terms of $\omega=E(k)-\Delta$,

$$\omega=\varepsilon_k+\Sigma(k,\omega)-\Sigma(k_F,\varepsilon_F).\tag{6}$$

**Linearisation.** Expand about $\omega=\varepsilon_k$ to first order:

$$\Sigma(k,\omega)\simeq\Sigma(k,\varepsilon_k)+(1-Z_k^{-1})(\omega-\varepsilon_k).$$

Inserting this in (6) and collecting the terms in $\omega-\varepsilon_k$ gives

$$E(k)-\Delta=\varepsilon_k+Z_k\left[\Sigma(k,\varepsilon_k)-\Sigma(k_F,\varepsilon_F)\right].\tag{7}$$

At $k_F$ the bracket vanishes and the right side is $\varepsilon_F$. At $k=0$ the right side is $Z_0[\Sigma(0,0)-\Sigma(k_F,\varepsilon_F)]$. Their difference is (3).

So $\Sigma(k_F,\varepsilon_F)$ enters the equation for the band bottom as the shift of the energy origin, and $Z_0$ multiplies it along with $\Sigma(0,0)$. The factor $Z_{k_F}$ drops out because it multiplies zero.

### Route 2: a quantised fluid and an eigenvalue problem

**The oscillators.** Describe the collective motion as that of a fluid with local density $\tilde n=n+\delta n$ and irrotational velocity $\mathbf u$. Give it the flow energy, the Thomas–Fermi and von Weizsäcker kinetic energies, and the Coulomb energy:

$$H_{\rm fl}=\int d^3r\left[\frac{\tilde n u^2}{2}+\frac{3}{10}(3\pi^2)^{2/3}\tilde n^{5/3}+\frac{|\nabla\tilde n|^2}{8\tilde n}\right]+\frac{1}{2\mathcal V}\sum_{\mathbf q\neq0}v(q)|\rho_{\mathbf q}|^2,$$

where $\rho_{\mathbf q}=\int d^3r\,e^{i\mathbf q\cdot\mathbf r}\delta n$. Expand to second order in $\delta n$ and $\mathbf u$. The linear term vanishes because the particle number is fixed.

The continuity equation gives $|\dot\rho_{\mathbf q}|=nq|\mathbf u_{\mathbf q}|$. The second derivative of the Thomas–Fermi energy density with respect to density is $v_F^2/3n$, and the gradient term becomes $|\nabla\delta n|^2/8n$. Up to a constant,

$$H_{\rm fl}=\frac12\sum_{\mathbf q\ne0}\left(M_q|\dot\rho_{\mathbf q}|^2+K_q|\rho_{\mathbf q}|^2\right),$$

$$M_q=\frac{1}{\mathcal Vnq^2},\qquad K_q=\frac1{\mathcal V}\left[v(q)+\frac{v_F^2}{3n}+\frac{q^2}{4n}\right].$$

These are harmonic oscillators with $\omega_q^2=K_q/M_q=\omega_p^2+v_F^2q^2/3+q^4/4$, which is (2). Quantising them with plasmon operators $b_{\mathbf q}$ gives

$$\rho_{\mathbf q}=\frac{\phi_{\mathbf q}}{\sqrt{2M_q\omega_q}},\qquad \phi_{\mathbf q}=b^\dagger_{\mathbf q}+b_{-\mathbf q}.$$

An electron feels this density wave through the potential energy $v(q)\rho_{\mathbf q}/\mathcal V=g_q\phi_{\mathbf q}$, where

$$g_q^2=\frac{v(q)^2}{\mathcal V^2}\,\frac{\mathcal Vnq^2}{2\omega_q}=\frac{v(q)}{\mathcal V}\,\frac{\omega_p^2}{2\omega_q}.\tag{8}$$

**Equations of motion.** Let $H$ be the Hamiltonian of the electron gas. Suppose an operator $O$ removes one electron and obeys $[O,H]=EO$. Acting on the ground state, it gives an eigenstate whose energy is lower by $E$, so $E$ is the removal energy we want. To construct $O$, start from the electron annihilation operator, with its spin index suppressed:

$$[c_{\mathbf k},H]=\varepsilon_kc_{\mathbf k}+\frac1{\mathcal V}\sum_{\mathbf q\ne0}v(q)\,\rho_{\mathbf q}\,c_{\mathbf k+\mathbf q},\qquad \rho_{\mathbf q}=\sum_{\mathbf p,\sigma}c^\dagger_{\mathbf p+\mathbf q,\sigma}c_{\mathbf p,\sigma}.$$

Take as reference state the Fermi sea with no plasmon. In $c^\dagger_{\mathbf p+\mathbf q}c_{\mathbf p}c_{\mathbf k+\mathbf q}$, the average of the first and third operators requires $\mathbf p=\mathbf k$ and equal spins. Bringing them together costs a sign, so this contraction is

$$\rho_{\mathbf q}\,c_{\mathbf k+\mathbf q}\to-n_{\mathbf k+\mathbf q}\,c_{\mathbf k}.\tag{9}$$

Summed over $\mathbf q$ with weight $v/\mathcal V$, it gives the exchange term $\Sigma_x(k)=-\int_{\mathbf q}v\,n_{\mathbf k+\mathbf q}$. In what remains of the product, replace $\rho_{\mathbf q}$ by the fluid operator:

$$[c_{\mathbf k},H]=\big(\varepsilon_k+\Sigma_x(k)\big)c_{\mathbf k}+\sum_{\mathbf q}g_q(A_{\mathbf q}+B_{\mathbf q}),$$

$$A_{\mathbf q}=b^\dagger_{\mathbf q}c_{\mathbf k+\mathbf q},\qquad B_{\mathbf q}=b_{-\mathbf q}c_{\mathbf k+\mathbf q}.$$

The last sum is the one generated by the coupling $H_{\rm int}=\sum_{\mathbf q}g_q\phi_{\mathbf q}\rho_{-\mathbf q}$, with $\rho$ the electron operator. Let the composite operators evolve under the same coupling:

$$[A_{\mathbf q},H_{\rm int}]=b^\dagger_{\mathbf q}\sum_{\mathbf q'}g_{q'}\phi_{\mathbf q'}c_{\mathbf k+\mathbf q+\mathbf q'}-g_q\rho_{\mathbf q}c_{\mathbf k+\mathbf q},$$

$$[B_{\mathbf q},H_{\rm int}]=b_{-\mathbf q}\sum_{\mathbf q'}g_{q'}\phi_{\mathbf q'}c_{\mathbf k+\mathbf q+\mathbf q'}+g_q\rho_{\mathbf q}c_{\mathbf k+\mathbf q}.$$

Close the hierarchy by keeping the contractions and discarding the rest. They are (9), $\langle b^\dagger_{\mathbf q}\phi_{\mathbf q'}\rangle=0$ and $\langle b_{-\mathbf q}\phi_{\mathbf q'}\rangle=\delta_{\mathbf q',-\mathbf q}$. Assign the electron inside each composite the energy $\varepsilon_{\mathbf k+\mathbf q}+\Delta$, with a constant $\Delta$ to be fixed below. Then

$$[A_{\mathbf q},H]=(\varepsilon_{\mathbf k+\mathbf q}+\Delta-\omega_q)A_{\mathbf q}+g_q\,n_{\mathbf k+\mathbf q}\,c_{\mathbf k},$$

$$[B_{\mathbf q},H]=(\varepsilon_{\mathbf k+\mathbf q}+\Delta+\omega_q)B_{\mathbf q}+g_q\,(1-n_{\mathbf k+\mathbf q})\,c_{\mathbf k}.$$

**The matrix.** If $\mathbf k+\mathbf q$ is empty, both $A_{\mathbf q}$ and its adjoint annihilate the reference state, and I drop it. The same holds for $B_{\mathbf q}$ if $\mathbf k+\mathbf q$ is occupied. One composite survives for each $\mathbf q$, with energy $d_{\mathbf q}+\Delta$, where

$$d_{\mathbf q}=\begin{cases}\varepsilon_{\mathbf k+\mathbf q}-\omega_q,&\mathbf k+\mathbf q\ \text{occupied},\\ \varepsilon_{\mathbf k+\mathbf q}+\omega_q,&\mathbf k+\mathbf q\ \text{empty}.\end{cases}$$

The first case is a hole plus a plasmon, whose excitation energy lowers the removal energy. The second is an electron plus a plasmon, whose excitation energy raises the addition energy. This is the origin of the opposite signs in this route.

Write $O$ as a combination of $c_{\mathbf k}$ and the surviving composites, with coefficient vector $\psi$. The condition $[O,H]=EO$ becomes $L_k\psi=\omega\psi$, with $\omega=E-\Delta$ and the real symmetric matrix

$$L_k=\begin{pmatrix}\varepsilon_k+\Sigma_x(k)-\Delta&g^{T}\\ g&\operatorname{diag}(d_{\mathbf q})\end{pmatrix}.$$

Here $g$ is the column of couplings. With the first component of $\psi$ set to 1, the lower rows give $\psi_{\mathbf q}=g_q/(\omega-d_{\mathbf q})$. The first row then reads

$$\omega=\varepsilon_k+\Sigma_x(k)-\Delta+\sum_{\mathbf q}\frac{g_q^2}{\omega-d_{\mathbf q}}.\tag{10}$$

By (8) and the two cases of $d_{\mathbf q}$, the sum is the function $\Sigma_c(k,\omega)$ of (1).

Now fix $\Delta$ by requiring that an electron at $k_F$ has the same energy, $\varepsilon_F+\Delta$, on its own as inside a composite. Then $\omega=\varepsilon_F$ must be an eigenvalue of $L_{k_F}$, and (10) gives $\Delta=\Sigma(k_F,\varepsilon_F)$.

**The Rayleigh quotient.** For other $k$, estimate the eigenvalue by the Rayleigh quotient, which is stationary at the eigenvectors of a symmetric matrix. Use the trial vector with first component 1 and

$$\psi_{\mathbf q}=\frac{g_q}{\varepsilon_k-d_{\mathbf q}},$$

which at $k_F$ is the eigenvector just found. Its squared norm is

$$\psi^T\psi=1+\sum_{\mathbf q}\frac{g_q^2}{(\varepsilon_k-d_{\mathbf q})^2}=Z_k^{-1},$$

so $Z_k$ is the weight of $c_{\mathbf k}$ in the normalised trial operator. In $\psi^T(L_k-\varepsilon_k)\psi$, the corner element contributes $\Sigma_x(k)-\Delta$. The off-diagonal elements contribute $2\Sigma_c(k,\varepsilon_k)$, and the remaining diagonal contributes $-\Sigma_c(k,\varepsilon_k)$. Therefore

$$\frac{\psi^TL_k\psi}{\psi^T\psi}=\varepsilon_k+Z_k\left[\Sigma(k,\varepsilon_k)-\Sigma(k_F,\varepsilon_F)\right].$$

Subtracting the value at $k=0$ from the value $\varepsilon_F$ at $k_F$ gives (3) again. Here $Z_0$ multiplies both self-energies because both stand in the numerator of one normalised expectation value.

### Evaluating the bandwidth

Put $x=q/k_F$, $X=k_F/\pi$ (that is, $e^2k_F/\pi$) and

$$P^2=\frac{\omega_p^2}{\varepsilon_F^2}=\frac{16}{3\pi k_F},\qquad \Omega(x)=\frac{\omega_q}{\varepsilon_F}=\sqrt{P^2+\tfrac43x^2+x^4}.$$

Then $X/\varepsilon_F=3P^2/8$ and $\int_{\mathbf q}v\,f=2X\int_0^\infty dx\,\langle f\rangle$. The brackets now denote the average over $\mu$, the cosine of the angle between $\mathbf k$ and $\mathbf q$.

**Band bottom.** At $k=0$ the intermediate state is occupied for $x<1$. Hence $\Sigma_x(0)=-2X$ and $\Sigma_c(0,0)=XC_0$, with

$$C_0=P^2\left[\int_0^1\frac{dx}{\Omega(\Omega-x^2)}-\int_1^\infty\frac{dx}{\Omega(\Omega+x^2)}\right],$$

$$Z_0^{-1}=1+\frac{3P^4}{8}\left[\int_0^1\frac{dx}{\Omega(\Omega-x^2)^2}+\int_1^\infty\frac{dx}{\Omega(\Omega+x^2)^2}\right].$$

**Fermi surface.** At $k=k_F$ define $\xi=(\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_F)/\varepsilon_F=x^2+2x\mu$. The angular average is $\int d\xi/4x$ between $x^2-2x$ and $x^2+2x$. The occupied part, $\xi<0$, is a fraction $(2-x)/4$ of the directions for $x<2$ and is absent beyond. This gives $\Sigma_x(k_F)=-X$, so exchange widens the band by $X$.

Integrating $1/(\Omega-\xi)$ over negative $\xi$ and $-1/(\Omega+\xi)$ over positive $\xi$ gives $\Sigma_c(k_F,\varepsilon_F)=-XC_F$, with

$$C_F=P^2\int_0^\infty\frac{dx}{4x\Omega}\,\ln\frac{\Omega+x^2+2x}{\Omega+|x^2-2x|}.$$

Equation (3) becomes

$$W=\varepsilon_F+Z_0X\,(1-C_0-C_F).\tag{11}$$

Since $Z_0>0$, the band narrows when $C_0+C_F>1$.

At $r_s$ = 4.86 the plasmon energy is 4.40 eV and $P$ = 2.07. Numerical integration gives $C_0$ = 0.725, $C_F$ = 0.358 and $Z_0$ = 0.506. The self-energies, in eV, are:

| | $k=0$, $\omega=0$ | $k=k_F$, $\omega=\varepsilon_F$ | Second minus first |
|---|---|---|---|
| $\Sigma_x$ | -6.841 | -3.420 | 3.420 |
| $\Sigma_c$ | 2.479 | -1.226 | -3.705 |
| $\Sigma$ | -4.361 | -4.647 | -0.285 |

Exchange alone would give a bandwidth of 5.54 eV. Correlation raises the band bottom and lowers the Fermi level, and the two shifts together exceed the exchange widening by 0.285 eV. The factor $Z_0$ about halves this excess. The result is **$W$ = 1.977 eV, a narrowing of 0.144 eV**, or 6.8 per cent of $\varepsilon_F$.

**How the cancellation comes about.** Collect all terms of $\Sigma$ that contain $n_{\mathbf k+\mathbf q}$ into a screened exchange $\Sigma_{\rm SX}$, and call the rest the Coulomb-hole term $\Sigma_{\rm CH}$:

$$\Sigma_{\rm SX}=-\int_{\mathbf q}v\,n_{\mathbf k+\mathbf q}\left[1-\frac{\omega_p^2}{\omega_q^2-(\omega-\varepsilon_{\mathbf k+\mathbf q})^2}\right],\qquad \Sigma_{\rm CH}=\int_{\mathbf q}\frac{v\,\omega_p^2/2\omega_q}{\omega-\varepsilon_{\mathbf k+\mathbf q}-\omega_q}.$$

At $\omega=\varepsilon_k$ the bracket vanishes as $q\to0$, which removes the long-range part of the exchange. The same angular averages give

$$\Sigma_{\rm SX}(0,0)=-2X\left[1-\frac{\sqrt3P}{2}\arctan\frac{2}{\sqrt3P}\right],$$

$$\Sigma_{\rm SX}(k_F,\varepsilon_F)=-X+XP^2\int_0^2\frac{dx}{2x\Omega}\operatorname{artanh}\frac{2x-x^2}{\Omega}.$$

These equal -0.599 eV and -0.633 eV. The exchange difference of 3.42 eV has thus become -0.034 eV.

The Coulomb-hole integrand contains $-1/(\Omega+x^2)$ at the band bottom and $-\langle1/(\Omega+x^2+2x\mu)\rangle$ at the Fermi surface. The denominators are positive, because $\Omega\ge P>1\ge2x-x^2$. By the convexity of the reciprocal, the second expression is the more negative, so this term narrows the band. Its difference is -0.251 eV, the larger part of the total.

### What each route assumes

**Both routes** assume a normal, unpolarised, uniform gas at zero temperature, with free-electron occupations in the intermediate states and $\omega_p>\varepsilon_F$. The numbers belong to this model, and potassium enters them through your choice of $r_s$ alone.

**Route 1** assumes:

1. The screening is that of the random-phase approximation, with $\chi_0$ reduced to one undamped pair of poles that satisfies the $f$-sum rule.
2. The squared pole frequency is the sum of its small-$q$ and large-$q$ forms, both taken from the static Lindhard function. The coefficient $1/3$ in (2) comes from this static matching.
3. The self-energy is of first order in the screened interaction, with no vertex correction.
4. The internal Green function has unit weight and a free-electron band shifted rigidly by $\Delta$.
5. The self-energy is linear in frequency between $\varepsilon_k$ and the solution of (6).

**Route 2** assumes:

1. The density fluctuations are harmonic oscillations of an irrotational fluid, one boson for each $\mathbf q$, and these bosons commute with the electron operators.
2. The fluid's internal energy is the Thomas–Fermi term plus the full von Weizsäcker term. The coefficient $1/3$ comes from the Thomas–Fermi compressibility.
3. The equations of motion close on $c_{\mathbf k}$ and the one-plasmon composites, with averages taken in the Fermi sea without plasmons.
4. The electron in a composite has the free-electron energy plus a constant, fixed at $k_F$.
5. The eigenvalue is the Rayleigh quotient of the trial vector built at $\omega=\varepsilon_k$.

The two lists correspond item by item. Items 1 and 2 give the same $\omega_q$ and the same coupling, and items 3 and 4 make (6) and (10) the same equation. Item 5 gives the same approximate solution (7) of that equation. The agreement of the routes therefore checks the algebra and leaves items 1–4 as premises.

Item 5 can be tested within the model by diagonalising $L_0$. Group the composites into 20 shells of equal width in $x$ for $x<1$ and 20 of equal width in $1/x$ for $x>1$. By the midpoint rule, a shell of width $\delta x$ has the squared coupling $(3P^4/8)\,\varepsilon_F^2\,\delta x/\Omega$. The eigenvalue that lies between the hole-plus-plasmon and electron-plus-plasmon levels gives $W$ = 1.975 eV. This differs from (11) by 2 meV, less than a twentieth of the narrowing.